# Heavy–light hole mixing at zero in-plane momentum in (110) wells

## 1. The decision

To compute the subband edges of a hole well grown along [110], one must decide whether heavy and light holes may be treated separately at zero in-plane momentum, and whether the Luttinger parameters $\gamma_2$ and $\gamma_3$ may be replaced by a common value. The second choice settles the first: with $\gamma_2=\gamma_3$ the heavy–light coupling at the subband edge is zero. With $\gamma_2\neq\gamma_3$ it is not, and the optical response acquires an in-plane polarisation that the simplified calculation misses.

## 2. Model and conventions

Hole energies are counted upward. In Rydberg atomic units $\hbar^2/2m_0=1$, and the four-band Luttinger Hamiltonian for total angular momentum $J=3/2$ is

$$H_L=\left(\gamma_1+\tfrac52\gamma_2\right)k^2-2\gamma_2\sum_i k_i^2J_i^2-4\gamma_3\sum_{i<j}k_ik_j\{J_i,J_j\},$$

where $i,j=1,2,3$ are the cubic axes and $\{A,B\}=(AB+BA)/2$. A scalar potential $V(z)$ confines the holes. The parameters are uniform until section 8.

The growth frame is right-handed: $x\parallel[001]$, $y\parallel[1\bar10]$, $z\parallel[110]$. "Heavy" means $m=\pm3/2$ and "light" means $m=\pm1/2$, with $m$ the eigenvalue of $J_z$ along the growth axis. Two abbreviations are used:

$$\delta=\gamma_3-\gamma_2,\qquad T=\gamma_2+3\gamma_3>0 .$$

## 3. The coupling

At zero in-plane momentum $k_1=k_2=k_z/\sqrt2$ and $k_3=0$. Hence $k_1^2=k_2^2=k_1k_2=k_z^2/2$, and

$$\frac{H_L}{k_z^2}=\gamma_1+\tfrac52\gamma_2-\gamma_2(J_1^2+J_2^2)-2\gamma_3\{J_1,J_2\}.$$

The spin components in the growth frame are

$$J_x=J_3,\quad J_y=\frac{J_1-J_2}{\sqrt2},\quad J_z=\frac{J_1+J_2}{\sqrt2}.$$

Since $J_1^2+J_2^2+J_3^2=15/4$, we have $J_1^2+J_2^2=15/4-J_x^2$. Squaring $J_z$ and $J_y$ and subtracting gives $J_z^2-J_y^2=J_1J_2+J_2J_1=2\{J_1,J_2\}$. With $\frac52-\frac{15}4=-\frac54$,

$$\frac{H_L}{k_z^2}=\gamma_1-\tfrac54\gamma_2+\gamma_2J_x^2+\gamma_3J_y^2-\gamma_3J_z^2 .$$

The in-plane components enter with different weights. Let $J_\pm=J_x\pm iJ_y$. Then $J_+^2+J_-^2=2(J_x^2-J_y^2)$, while $J_x^2+J_y^2=15/4-J_z^2$. Half the sum and half the difference give

$$J_{x,y}^2=\tfrac12\left(\tfrac{15}4-J_z^2\right)\pm\tfrac14(J_+^2+J_-^2),$$

with the upper sign for $x$. Substitution yields

$$\frac{H_L}{k_z^2}=\gamma_1-\tfrac54\gamma_2+\frac{\gamma_2+\gamma_3}2\left(\tfrac{15}4-J_z^2\right)-\gamma_3J_z^2+\frac{\gamma_2-\gamma_3}4(J_+^2+J_-^2).$$

**Diagonal entries.** For heavy states, $J_z^2=9/4$ and

$$\gamma_1-\tfrac54\gamma_2+\tfrac34(\gamma_2+\gamma_3)-\tfrac94\gamma_3=\gamma_1-\tfrac12\gamma_2-\tfrac32\gamma_3=\gamma_1-\tfrac T2 .$$

For light states, $J_z^2=1/4$ and

$$\gamma_1-\tfrac54\gamma_2+\tfrac74(\gamma_2+\gamma_3)-\tfrac14\gamma_3=\gamma_1+\tfrac T2 .$$

**Off-diagonal entry.** From $J_+|m\rangle=\sqrt{15/4-m(m+1)}\,|m+1\rangle$, the step from $-1/2$ to $1/2$ has factor $2$ and the step from $1/2$ to $3/2$ has factor $\sqrt3$. Thus $\langle3/2|J_+^2|{-1/2}\rangle=2\sqrt3$, and the coefficient of $k_z^2$ is

$$\boxed{R=\frac{\gamma_2-\gamma_3}{4}\,2\sqrt3=-\frac{\sqrt3}{2}(\gamma_3-\gamma_2)}$$

The pair $(1/2,-3/2)$ has the same factors in reverse order and the same $R$. Since $J_\pm^2$ changes $m$ by two, the four states form two separate pairs, which are Kramers partners. The sign of $R$ depends on the phases chosen for the basis states; its magnitude does not.

## 4. Why the lattice does this

The valence states are built from three $p$ orbitals. To second order in $k$, their kinetic matrix is

$$h_{ii}=(\gamma_1-2\gamma_2)k^2+6\gamma_2k_i^2,\qquad h_{ij}=6\gamma_3k_ik_j\quad(i\ne j).$$

Cubic symmetry allows three constants here, and the bulk masses fix them. For $k\parallel[001]$ the heavy state contains the transverse orbitals and has inverse mass $\gamma_1-2\gamma_2$. The light state is two thirds longitudinal, giving $\frac23(\gamma_1+4\gamma_2)+\frac13(\gamma_1-2\gamma_2)=\gamma_1+2\gamma_2$. For $k\parallel[111]$ the heavy value is $\gamma_1-2\gamma_3$. These agree with $H_L$. As a test, $h$ was projected numerically on $J=3/2$ for five random sets of $\gamma$ and $k$; the result equalled $H_L$ to rounding accuracy.

For $k\parallel[110]$, orbitals 1 and 2 have diagonal entries $\gamma_1+\gamma_2$ and off-diagonal entry $3\gamma_3$. Their normalised sum and difference point along $z$ and $y$, and orbital 3 points along $x$. Therefore $h/k_z^2$ is diagonal in the growth frame:

$$h_x=\gamma_1-2\gamma_2,\quad h_y=\gamma_1+\gamma_2-3\gamma_3,\quad h_z=\gamma_1+\gamma_2+3\gamma_3 .$$

The in-plane orbitals move along $z$ with different masses, because $h_x-h_y=3\delta$. A heavy hole carries the rotating combination $X+iY$, which is stationary if $X$ and $Y$ have equal kinetic energy. Otherwise $X-iY$ is admixed, and that combination belongs partly to the light hole:

$$|\tfrac32\rangle=-\frac{X+iY}{\sqrt2}\uparrow,\qquad |{-\tfrac12}\rangle=\frac{X-iY}{\sqrt6}\uparrow+\sqrt{\tfrac23}\,Z\downarrow .$$

The spin-up parts connect, and the $Y$ term contains $(i)^*(-i)=-1$, so

$$\langle\tfrac32|h|{-\tfrac12}\rangle=-\frac{h_x-h_y}{\sqrt{12}}=-\frac{\sqrt3}{2}\delta=R .$$

For growth along [001] both transverse entries are $\gamma_1-2\gamma_2$, and along [111] both are $\gamma_1-2\gamma_3$. The mixing is then absent for any $\gamma_2$ and $\gamma_3$.

## 5. Solution in the well

For the pair $(3/2,-1/2)$ the Hamiltonian is

$$H=Mk_z^2+V(z),\qquad M=\gamma_1+\begin{pmatrix}-T/2&R\\R&T/2\end{pmatrix},\qquad k_z=-i\frac{d}{dz}.$$

The eigenvalues of $M$ are $\gamma_1\mp s$, with

$$s^2=\frac{T^2}{4}+R^2=\frac{(\gamma_2+3\gamma_3)^2+3(\gamma_3-\gamma_2)^2}{4}=\gamma_2^2+3\gamma_3^2,$$

since the cross terms $\pm6\gamma_2\gamma_3$ cancel. Positive kinetic energy requires $\gamma_1>s$. Define $\theta$ by $T/2=s\cos2\theta$ and $-R=s\sin2\theta$. Then

$$M-\gamma_1=-s\begin{pmatrix}\cos2\theta&\sin2\theta\\\sin2\theta&-\cos2\theta\end{pmatrix}.$$

The eigenvectors are $(\cos\theta,\sin\theta)$ for $-s$, the heavy-like state, and $(-\sin\theta,\cos\theta)$ for $+s$, the light-like state. Dividing the two definitions gives

$$\boxed{\tan2\theta=\frac{\sqrt3(\gamma_3-\gamma_2)}{\gamma_2+3\gamma_3}}$$

The matrix $M$ does not depend on $z$, and $V$ multiplies the unit matrix. One constant rotation therefore diagonalises the whole problem and leaves two scalar equations,

$$-(\gamma_1\mp s)f''+Vf=Ef .$$

Each bound state can be chosen as a fixed spinor times a scalar envelope. Within this model the mixing angle is independent of width, potential shape and subband number: for any common envelope, the coupling and the difference between the heavy and light kinetic energies are both proportional to $\langle k_z^2\rangle$, so their ratio is fixed. The light weight of a heavy-like state is

$$w=\sin^2\theta=\frac12\left(1-\frac{T}{2s}\right).$$

Because $T>0$, $\theta=0$ if and only if $R=0$, that is, if and only if $\gamma_2=\gamma_3$.

**Weak anisotropy.** For $|\delta|\ll T$, $\theta\simeq\sqrt3\,\delta/(2T)$ and $w\simeq3\delta^2/(4T^2)$.

**Strong anisotropy.** With $r=\gamma_2/\gamma_3$, $\tan2\theta=\sqrt3(1-r)/(3+r)$, which falls as $r$ rises from 0 to 1. At $r=0$ it equals $1/\sqrt3$, so $\theta=15^\circ$ and $w=6.7\%$. For $0\le\gamma_2\le\gamma_3$ the four-band light weight cannot exceed this.

## 6. Optical polarisation

Consider transitions to an $s$-like conduction band with light travelling along $z$, equal electron and hole envelopes, and a sum over spins. The strength for polarisation $x$ or $y$ is proportional to the weight of the orbital $X$ or $Y$. For the heavy-like state, section 4 gives

$$I_{x,y}\propto\left(\frac{\cos\theta}{\sqrt2}\mp\frac{\sin\theta}{\sqrt6}\right)^2 .$$

The difference is $I_x-I_y=-4\sin\theta\cos\theta/\sqrt{12}=-\sin2\theta/\sqrt3$. The sum is $\cos^2\theta+\frac13\sin^2\theta=(2+\cos2\theta)/3$. Inserting $\sin2\theta=\sqrt3\,\delta/(2s)$ and $\cos2\theta=T/(2s)$,

$$P_h=\frac{I_x-I_y}{I_x+I_y}=-\frac{\sqrt3\sin2\theta}{2+\cos2\theta}=-\frac{3\delta}{4s+T}.$$

The light-like state follows from $\theta\to\theta+90^\circ$, which reverses $\sin2\theta$ and $\cos2\theta$: $P_l=3\delta/(4s-T)$. For weak anisotropy $s\simeq T/2$, so $P_h\simeq-\delta/T$ and $P_l\simeq3\delta/T$. Polarisation is linear in the mixing amplitude and reveals a mixing whose weight is very small.

## 7. A 10 nm well

Take $\gamma_1=7.0$, $\gamma_2=2.1$, $\gamma_3=2.9$, rough values typical of GaAs, and hard walls at $W=10$ nm. Then $\delta=0.8$, $T=2.1+8.7=10.8$, and

$$R=-0.866\times0.8=-0.693,\qquad s=\sqrt{4.41+25.23}=5.444 .$$

The energy scale is $(\hbar^2/2m_0)(\pi/W)^2=3.760$ meV. The $n=1$ coupling is $-0.693\times3.760=-2.61$ meV. The levels are $(\gamma_1\mp s)\times3.760$ meV, or 5.85 meV (heavy-like) and 46.79 meV (light-like). Without the coupling they would be 6.02 and 46.63 meV, so mixing moves each by 0.17 meV.

The angle is $3.66^\circ$ and the light weight 0.41%. The polarisations are

$$P_h=-\frac{2.4}{21.78+10.8}=-7.4\%,\qquad P_l=\frac{2.4}{21.78-10.8}=21.9\% .$$

The heavy-like transition is stronger for light polarised along $[1\bar10]$.

Holding $\gamma_1$ and $T$ fixed and halving $\delta$ to 0.4 reduces the weight to 0.10% and $P_h$ to $-3.7\%$: a factor of four and a factor of two. At $\delta=0$ both vanish.

A triangular well with a hard wall and field 0.1 MV/cm, or 10 meV/nm, tests the independence of shape. Its levels are $a_n[(\hbar^2/2m_0)(\gamma_1\mp s)F^2]^{1/3}$, where $F$ is the force and $-a_n$ are the zeros of the Airy function. For the lowest, $2.338\times(38.10\times1.556\times100)^{1/3}=42.3$ meV. Numerical solution of the coupled equations gives the same energy and again a light weight of 0.41%.

## 8. Where the result changes

**Split-off band.** The split-off state that joins the pair is $(X-iY)\!\uparrow\!/\sqrt3-Z\!\downarrow\!/\sqrt3$, at energy $\Delta$. Its coupling to the heavy state is $-(h_x-h_y)/\sqrt6=\sqrt2R$. Its coupling to the light state is

$$\frac{h_x+h_y}{\sqrt{18}}-\frac{\sqrt2}{3}h_z=-\frac{\sqrt2}{3}\left(h_z-\frac{h_x+h_y}{2}\right)=-\frac{T}{\sqrt2},$$

because the bracket equals $3T/2$. Both multiply $k_z^2$. Eliminating the split-off state to leading order in $1/\Delta$ changes the heavy–light coupling to

$$Rk_z^2-\frac{(\sqrt2R)(-T/\sqrt2)k_z^4}{\Delta}=Rk_z^2\left(1+\frac{Tk_z^2}{\Delta}\right)$$

and lowers the light level by $T^2k_z^4/(2\Delta)$. Both changes increase the mixing, and both depend on width. With $\Delta=340$ meV, $Tk_z^2=40.6$ meV, so the coupling grows by about 12% and the light level drops by about 2.4 meV. Full diagonalisation gives a light weight of 0.56% at 10 nm and 1.15% at 5 nm. At 10 nm $P_h$ becomes $-11.3\%$. A light weight of 0.56% in the formula of section 6 gives only $-8.7\%$; the rest comes from the split-off state admixed directly into the heavy one, whose weight is only 0.03% but whose $X-iY$ amplitude enters the polarisation linearly. When $\gamma_2=\gamma_3$ both couplings of the heavy state vanish, and it stays pure.

**Finite barriers.** If the parameters vary with $z$, the kinetic term is $k_zM(z)k_z$, and in general no constant rotation diagonalises it. Equality of $\gamma_2$ and $\gamma_3$ in every layer still removes the mixing. Equality in the well alone does not suffice: with $(7.0,2.7,2.7)$ in the well and $(6.0,1.7,2.5)$ in 150 meV barriers, a test found a light weight above $10^{-7}$. This is only a lower bound, not the size of the weight, but it lies far above the numerical residue, below $10^{-15}$, found when $\gamma_2=\gamma_3$ in every layer.

**In-plane momentum.** Terms such as $k_xk_z\{J_x,J_z\}$ change $m$ by one and couple heavy to light even when $\gamma_2=\gamma_3$. The theorem concerns zero in-plane momentum, which is what "subband edge" means in this text. That point is the minimum of the lowest subband in the 10 nm well, but a higher subband can have its minimum elsewhere: the second one has it at finite momentum along $[001]$, where the theorem does not apply.

## 9. Beside a real well

The parameters resemble a GaAs well between AlGaAs barriers; all are rough. With 150 meV barriers having $\gamma=(6.0,1.7,2.5)$, the four-band heavy-like level falls from 5.85 to 4.54 meV, while its light weight changes from 0.41% to 0.43%. Adding the split-off band raises the weight to 0.71%. The boxed angle thus gives the right scale here, but underestimates the weight by about 40% relative to this fuller model.

Temperature sets another limit, because it populates states away from the subband edge. In the four-band hard-wall model, consider the in-plane momentum at which the lowest subband has risen by $k_BT$. At 10 K the light weight there is 0.68% along $[001]$ and 0.35% along $[1\bar10]$, still of the order of the edge value. At 300 K it is about 50% in both directions. Moreover $k_BT=25.9$ meV then exceeds the 17.6 meV spacing of the first two heavy-like levels, so several subbands are occupied. The edge result applies to holes close to zero in-plane momentum; it does not describe the average hole in a room-temperature channel. Density sets the same kind of limit even at low temperature. A degenerate gas of $5\times10^{11}$ cm$^{-2}$ has a Fermi wavevector of roughly $\sqrt{2\pi n}\approx0.18$ nm$^{-1}$, about three times the thermal momentum at 10 K, and the light weight at that momentum is already of the order of several per cent.

Silicon has a split-off gap of only some tens of meV. In a well a few nanometres wide $Tk_z^2/\Delta$ is then not small, and the six-band matrix is needed from the start.

Strain, inversion-asymmetry terms, interface mixing and excitons are left out and have not been sized. Strain deserves particular care: its Hamiltonian has the form of $H_L$ with $k_ik_j$ replaced by the strain tensor, but with its own constants. Setting $\gamma_2=\gamma_3$ therefore does not by itself remove strain-induced mixing in a (110) well. The numerical output that follows lists the values used here.

## Computed values

```
gamma1, gamma2, gamma3 (well, rough): 7.0, 2.1, 2.9
gamma1, gamma2, gamma3 (barrier, rough): 6.0, 1.7, 2.5
well width: 10.0 nm; barrier height: 150.0 meV; split-off gap: 340.0 meV
hbar^2/(2 m0): 38.100 meV nm^2
(hbar^2/2m0)(pi/W)^2: 3.7603 meV
coupling coefficient R: -0.6928 (dimensionless)
heavy-light coupling for n=1: -2.605 meV
s = sqrt(gamma2^2+3 gamma3^2): 5.4443
inverse masses heavy-like, light-like: 1.5557, 12.4443 (1/m0)
masses heavy-like, light-like: 0.6428, 0.0804 m0
uncoupled heavy, light n=1: 6.016, 46.628 meV
exact heavy-like, light-like n=1: 5.850, 46.794 meV
level shift by mixing: 0.1664 meV
heavy-like n=2: 23.400 meV
mixing angle theta: 3.656 degrees
light weight of heavy-like state: 0.4065 %
polarisation P heavy-like, light-like: -7.37 %, 21.86 %
triangular well, field 0.1 MV/cm: lowest level 42.31 meV
  its light weight: 0.4065 %
gamma3-gamma2 | coupling n=1 (meV) | light weight (%) | P heavy-like (%)
  0.8 | -2.605 | 0.4065 | -7.37
  0.4 | -1.303 | 0.1026 | -3.70
  0.1 | -0.326 | 0.0064 | -0.93
  0.0 | -0.000 | 0.0000 | -0.00
with split-off band, hard walls:
  heavy-like, light-like n=1: 5.761, 44.292 meV
  light, split-off weight of heavy-like: 0.5612, 0.0261 %
  light weight at half the width: 1.1512 %
  polarisation heavy-like: -11.29 %
finite barriers, four bands:
  heavy-like level 4.541 meV, light weight 0.4328 %
  probability in the barriers: 0.304 %
finite barriers with split-off band:
  heavy-like level 4.393 meV, light weight 0.7104 %
kT at 10 K, 300 K: 0.862, 25.85 meV
heavy-like spacing n=1 to n=2: 17.55 meV
in-plane k at which the lowest subband has risen by kT:
  10 K, k along [001]: 0.0570 1/nm, light weight 0.68 %
  10 K, k along [1-10]: 0.0477 1/nm, light weight 0.35 %
  300 K, k along [001]: 0.5407 1/nm, light weight 51.04 %
  300 K, k along [1-10]: 0.3757 1/nm, light weight 49.62 %
```
